TWO-CARRIER SCREENING AND THE MAXIMUM SCREENING LENGTH

1. Premises and conventions

e > 0 is the elementary charge, k the Boltzmann constant, T the temperature. SI units. ε = ε_r ε₀ is the static permittivity of the crystal without its mobile carriers, taken as uniform and isotropic.

(a) Mobile species i has charge number z_i, density n_i and chemical potential μ_i. The electrostatic energy z_i e φ is not included in μ_i. (The intrinsic density, without a species label, is written n_int.)
(b) The species are independent: n_i depends on μ_i and T, and ∂n_i/∂μ_j = 0 for j ≠ i.
(c) The density at a point follows from the local μ_i at that point.
(d) The system is in thermal equilibrium at uniform T. Far from the disturbance φ = 0 and the densities have their bulk values.
(e) The undisturbed bulk is uniform and neutral.
(f) The potential is small enough for first order in φ.
(g) Donors (density N_D, charge +e) and acceptors (density N_A, charge −e) are immobile and fully ionised. N = N_D − N_A is the net doping and may have either sign.

Task: find the screening length L for several species, specialise to electrons and holes, and find the N that makes L largest at fixed T.

2. Response of independent species

In equilibrium the electrochemical potential of each species is uniform:

μ_i(r) + z_i e φ(r) = constant.

Far away φ = 0, so the local shift of the chemical potential is

δμ_i = −z_i e φ.   (1)

By (b), (c) and (f) the density shifts by

δn_i = (∂n_i/∂μ_i) δμ_i = −z_i e φ ∂n_i/∂μ_i.   (2)

Each particle carries z_i e. The induced charge density is therefore

δρ = Σ z_i e δn_i = −e² φ Σ z_i² ∂n_i/∂μ_i.   (3)

The charge number enters twice, once in the force on the particle and once in the charge it brings. Hence the square: positive and negative species screen with the same sign.

The bulk charge cancels by (e). With an external charge density ρ_ext, Poisson's equation reads

ε ∇²φ = −ρ_ext − δρ.

Insert (3):

∇²φ − φ/L² = −ρ_ext/ε,   (4)

1/L² = (e²/ε) Σ z_i² ∂n_i/∂μ_i.   (5)

The derivatives are taken at constant T in the undisturbed bulk. They are positive for the carriers treated below, so L is real.

Define the length of one species alone by 1/L_i² = (e²/ε) z_i² ∂n_i/∂μ_i. Then (5) says

1/L² = Σ 1/L_i².   (6)

Inverse squares add. Every term is positive, so with two or more species L is shorter than each L_i.

3. What L means: a point charge

Put a charge Q at r = 0. For r > 0 the potential depends on r alone, and (4) becomes

(1/r) d²(rφ)/dr² = φ/L².

So rφ is a combination of exp(−r/L) and exp(+r/L). The growing part is excluded by φ → 0 at infinity. Gauss's law on a sphere of vanishing radius requires −4πr²ε dφ/dr → Q, which fixes the amplitude:

φ(r) = Q exp(−r/L)/(4πεr).   (7)

From (3) and (5), δρ = −εφ/L². The total induced charge is

∫₀^∞ (−εφ/L²) 4πr² dr = −(Q/L²) ∫₀^∞ r exp(−r/L) dr = −Q.   (8)

The carriers compensate Q completely. By (3), species i supplies the fraction L²/L_i² of this charge, and by (6) the fractions sum to 1.

4. Electrons and holes

Let E_C and E_V be the band edges, E_g = E_C − E_V the gap and E_F the Fermi level. Choose

electrons: z = −1, μ_n = E_F − E_C,
holes: z = +1, μ_p = E_V − E_F.

A potential φ lowers both band edges by eφ while E_F stays uniform. Then δμ_n = +eφ and δμ_p = −eφ, in agreement with (1).

Non-degenerate carriers: E_F lies in the gap, many kT from both edges. With effective densities of states N_C and N_V,

n = N_C exp(μ_n/kT), p = N_V exp(μ_p/kT).   (9)

Differentiate at constant T:

∂n/∂μ_n = n/kT, ∂p/∂μ_p = p/kT.   (10)

Bound on the error of (10) at given E_F. A state at energy E has Fermi occupation f = a/(1 + a) with a = exp((E_F − E)/kT). Its derivative is

∂f/∂E_F = (a/kT)/(1 + a)²,

while the Boltzmann form gives a/kT. The Boltzmann form is too large by the fraction 1 − 1/(1 + a)² of itself, which is less than 2a. In the conduction band E ≥ E_C, so a ≤ exp(μ_n/kT) = n/N_C. The fraction is below 2n/N_C for electrons and, by the same argument for empty states, below 2p/N_V for holes.

Insert (10) in (5), with z² = 1 for both:

1/L² = e²(n + p)/(εkT).   (11)

The sum n + p screens, whereas the difference n − p enters neutrality. Of the induced charge, electrons supply the fraction n/(n + p) and holes p/(n + p).

5. Check from the full charge density

Let n₀ and p₀ be the bulk densities and u = eφ/kT. Without linearising, (9) gives n = n₀ exp(u) and p = p₀ exp(−u). The total charge density, dopants included, is

ρ = e[p₀ exp(−u) − n₀ exp(u) + N].   (12)

Neutrality at u = 0 requires N = n₀ − p₀. Expand:

ρ = −e(n₀ + p₀)u − (eN/2)u² − …

The linear term is −e²(n₀ + p₀)φ/kT = −εφ/L² with L from (11). The quadratic term vanishes at N = 0, where (12) reduces to ρ = −2e n_int sinh u, with n_int = n₀ = p₀.

6. Why fully ionised dopants drop out of the sum

Dopants are immobile, but their charge could still respond through a change of occupation. Take a donor level E_D with degeneracy factor g. The ionised density is

N_D⁺ = N_D/[1 + g exp((E_F − E_D)/kT)].

Differentiate:

∂N_D⁺/∂E_F = −N_D⁺(1 − N_D⁺/N_D)/kT.   (13)

A potential φ lowers E_D by eφ, which acts like raising E_F by eφ at fixed E_D. The donor charge then changes by

−e²φ N_D⁺(1 − N_D⁺/N_D)/kT.

This has the sign of screening, and it vanishes as N_D⁺ → N_D. Acceptors behave alike, with N_A⁻(1 − N_A⁻/N_A) in place of the donor factor. Under premise (g) both terms are zero. Dopants then affect L through the values of n and p.

7. The carrier sum as a function of net doping

Multiply the two densities in (9). The Fermi level cancels:

np = N_C N_V exp(−E_g/kT) = n_int².   (14)

N_C, N_V and E_g are taken as independent of doping, so n_int is fixed at fixed T. Neutrality of the bulk reads

n − p = N.   (15)

Substitute p = n_int²/n in (15): n² − Nn − n_int² = 0. The positive root, and p = n − N, are

n = N/2 + √(N²/4 + n_int²), p = −N/2 + √(N²/4 + n_int²).

Add them:

n + p = √(N² + 4n_int²).   (16)

The same follows from (n + p)² = (n − p)² + 4np. With (11),

L(N) = √{ εkT / [e² √(N² + 4n_int²)] }.   (17)

8. The maximum

N² + 4n_int² increases strictly with |N|. So n + p has its single minimum at N = 0, and L has its single maximum there. At N = 0, n = p = n_int and n + p = 2n_int:

L_max = L_int = √[εkT/(2e²n_int)].   (18)

The factor 2 counts both carriers. Each supplies half of the screening charge: around a positive Q, half comes from added electrons and half from missing holes.

In units of the maximum,

L/L_int = [1 + (N/2n_int)²]^(−1/4).   (19)

The derivative is

dL/dN = −N L/[2(N² + 4n_int²)].

It is positive for N < 0, zero at N = 0 and negative for N > 0. The second derivative at N = 0 is −L_int/(8n_int²), so near the maximum

L ≈ L_int[1 − N²/(16n_int²)].   (20)

The first change is of second order in N.

9. Consequences

Link to the one-carrier formula. If the minority carriers are dropped and the majority density is set to |N|, (11) gives

L_N = √[εkT/(e²|N|)],

which diverges as N → 0. The full result stays finite. Square (16) and use (11) to obtain

1/L⁴ = 1/L_N⁴ + 1/L_int⁴.   (21)

Thus L lies below both L_N and L_int for N ≠ 0. It tends to L_N for |N| ≫ 2n_int and to L_int for |N| ≪ 2n_int. The two lengths are equal at |N| = 2n_int, where L = 2^(−1/4) L_int.

Half the maximum. Setting (19) equal to 1/2 gives 1 + (N/2n_int)² = 16, hence

|N| = 2√15 n_int.   (22)

Compensation. L depends on N_D and N_A through their difference. Under the stated premises, a crystal with N_D = N_A has the same L as an undoped one, whatever the common value. Adding acceptors to an n-type crystal lengthens L until N_A = N_D. Further acceptors shorten it again.

10. Conditions on the potential

For a single charge Q = e, (7) gives

eφ/kT = (ℓ/r) exp(−r/L), with ℓ = e²/(4πεkT).   (23)

The linear premise (f) thus holds at distances r ≫ ℓ. In terms of ℓ, (11) reads n + p = 1/(4πℓL²). The mean number of carriers in a sphere of radius L is then

(4π/3)L³(n + p) = L/(3ℓ).   (24)

So L ≫ ℓ gives two things at once: a small eφ/kT at r = L, and many carriers in the screening sphere.

11. Numerical illustration: intrinsic Ge at 300 K

Compiled values: gap E_g = 0.66 eV at 300 K (Wing 2021) and static dielectric constant ε_r = 16.2 at 300 K (Ioffe Institute). The effective densities of states are assumed model parameters: N_C = 10¹⁹ cm⁻³ and N_V = 5 × 10¹⁸ cm⁻³. The results below belong to this model of Ge. The net doping is N = 0.

Intrinsic density, from (14):
n_int = √(N_C N_V) exp(−E_g/2kT) = 2.02 × 10¹³ cm⁻³.

Fermi level. Setting n = p in (9) gives
E_C − E_F = E_g/2 + (kT/2) ln(N_C/N_V) = 0.339 eV.

Non-degeneracy. The bounds of section 4 are 2n_int/N_C = 4.04 × 10⁻⁶ and 2n_int/N_V = 8.09 × 10⁻⁶. Both are below 10⁻⁵, so (10) applies.

Maximum screening length, from (18):
L_int = √[ε_r ε₀ kT/(2e²n_int)] = 757 nm.

Linear premise. From (23), ℓ = 3.44 nm, and a single charge e gives eφ/kT = 0.00167 at r = L_int. By (24) the sphere of radius L_int holds 73 carriers on average.

Sensitivity to doping. By (22), a net doping of |N| = 1.57 × 10¹⁴ cm⁻³ of either sign halves the length to 378 nm. In this model, 757 nm is the largest screening length that any fully ionised, non-degenerate doping can give at 300 K.